# A failing check and its repair

Subject: Electron density at which GaAs begins to fill its L valleys.

```python
"""Density at which the T = 0 Fermi level of parabolic GaAs reaches the L valleys.

Result under test: n* = (2 m D / hbar^2)^(3/2) / (3 pi^2), about 1e19 cm^-3.
m: Gamma-valley mass; D: energy of the L minima above the Gamma minimum.
Internal units: eV and nm; masses in units of the free-electron mass m0.
The material parameters are rough typical values for GaAs near 300 K, except m.
The program also sizes nonparabolicity, temperature, exchange and disorder.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

# Inputs
mass_gamma = 0.067   # low-temperature value; 300 K: about 0.063, n* 1.12e19 cm^-3
separation_L = 0.29
gap = 1.42
permittivity = 12.9
mass_L_long, mass_L_trans = 1.9, 0.075
lattice_constant = 0.565
separation_X, mass_X_all = 0.48, 0.85   # X mass includes all X valleys
temperature = 300.0

# Constants in eV and nm
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
coulomb_vacuum = const.e / (4 * np.pi * const.epsilon_0) * 1e9
coulomb = coulomb_vacuum / permittivity
kT = const.k * temperature / const.e
PER_CM3 = 1e21                          # nm^-3 to cm^-3


def density_zero_T(energy, mass, alpha=0.0):
    """Density of one valley filled up to energy above its minimum."""
    k_squared = mass * energy * (1 + alpha * energy) / kinetic
    return k_squared**1.5 / (3 * np.pi**2)


def density_thermal(mu, mass, alpha=0.0):
    """Density at 300 K; mu is counted from the valley minimum."""
    prefactor = (mass / kinetic)**1.5 / (2 * np.pi**2)

    def integrand(s):                   # energy = s^2 removes the root
        e = s * s
        dos = np.sqrt(1 + alpha * e) * (1 + 2 * alpha * e)
        return 2 * s * s * dos * expit((mu - e) / kT)

    top = np.sqrt(max(mu, 0.0) + 40 * kT)
    return prefactor * quad(integrand, 0, top, limit=200)[0]


def counted_density(energy, masses, box=400.0):
    """Count plane waves of a periodic box below energy, two spins each."""
    step = 2 * np.pi / box
    axes = []
    for m in masses:
        n_max = int(np.sqrt(energy * m / kinetic) / step) + 1
        axes.append(kinetic * (step * np.arange(-n_max, n_max + 1))**2 / m)
    total = (axes[0][:, None, None] + axes[1][None, :, None]
             + axes[2][None, None, :])
    return 2 * np.count_nonzero(total <= energy) / box**3


# Main result, against explicit counting of states
k_fermi = np.sqrt(mass_gamma * separation_L / kinetic)
n_star = density_zero_T(separation_L, mass_gamma)
isotropic = (mass_gamma,) * 3
n_count = counted_density(separation_L, isotropic)
assert abs(n_count / n_star - 1) < 0.005   # finite-box surface error
assert 0.5e19 < n_star * PER_CM3 < 2e19

# Power law and density of states, from counts
low, high = separation_L - 0.03, separation_L + 0.03
count_low = counted_density(low, isotropic)
count_high = counted_density(high, isotropic)
power = np.log(count_high / count_low) / np.log(high / low)
assert abs(power - 1.5) < 0.03
dos_fermi = 1.5 * n_star / separation_L
dos_count = (count_high - count_low) / (high - low)
assert abs(dos_count / dos_fermi - 1) < 0.02

# Nonparabolicity, against diagonalization of a two-band matrix
alpha = (1 - mass_gamma)**2 / gap
n_nonpar = density_zero_T(separation_L, mass_gamma, alpha)


def two_band_energy(k):
    free = kinetic * k * k
    mix = np.sqrt(gap * free * (1 / mass_gamma - 1))
    matrix = np.array([[gap + free, mix], [mix, free]])
    return np.linalg.eigvalsh(matrix)[-1] - gap


k_two_band = brentq(lambda k: two_band_energy(k) - separation_L, 0.1, 2.0)
n_two_band = k_two_band**3 / (3 * np.pi**2)
assert abs(n_two_band / n_nonpar - 1) < 0.02   # omitted higher orders in k
assert n_two_band > 1.1 * n_star

# Number of distinct L valleys: the reciprocal lattice of an fcc crystal,
# in units of 2 pi / a, has integer components all even or all odd.
distinct = []
for point in itertools.product((-1, 1), repeat=3):
    equivalent = False
    for other in distinct:
        diff = [(p - q) // 2 for p, q in zip(point, other)]
        equivalent = equivalent or len({d % 2 for d in diff}) == 1
    if not equivalent:
        distinct.append(point)
valleys_L = len(distinct)
assert valleys_L == 4

# Ellipsoidal L valley, against counting
mass_L = (mass_L_long * mass_L_trans**2)**(1 / 3)
ellipsoid = counted_density(0.05, (mass_L_long, mass_L_trans, mass_L_trans))
assert abs(ellipsoid / density_zero_T(0.05, mass_L) - 1) < 0.01

# Temperature
Nc_L = valleys_L * 2 * (mass_L * kT / (4 * np.pi * kinetic))**1.5
n_L_edge = Nc_L * (1 - 2**-0.5) * zeta(1.5)
n_L_quad = valleys_L * density_thermal(0.0, mass_L)
assert abs(n_L_quad / n_L_edge - 1) < 1e-5
n_gamma_hot = density_thermal(separation_L, mass_gamma)
thermal_rise = np.pi**2 / 8 * (kT / separation_L)**2
assert abs(n_gamma_hot / n_star - 1 - thermal_rise) < 2e-4  # next order
n_total_hot = n_gamma_hot + n_L_quad
n_hot_nonpar = density_thermal(separation_L, mass_gamma, alpha) + n_L_quad
n_X_edge = density_thermal(separation_L - separation_X, mass_X_all)
assert n_X_edge < 0.01 * n_star


def total_300K(mu):
    return (density_thermal(mu, mass_gamma)
            + valleys_L * density_thermal(mu - separation_L, mass_L))


mu_300K = brentq(lambda mu: total_300K(mu) - n_star, 0.05, 0.4)
n_L_at_star = valleys_L * density_thermal(mu_300K - separation_L, mass_L)
share_L = n_L_at_star / n_star
assert mu_300K < separation_L and share_L > 0.05

# Exchange at the Fermi surface, against integration over the Fermi sphere
exchange = coulomb * k_fermi / np.pi
nodes, weights = np.polynomial.legendre.leggauss(400)
radius, w_radius = (nodes + 1) / 2, weights / 2
kernel = radius[:, None]**2 / (1 + radius[:, None]**2
                               - 2 * radius[:, None] * nodes[None, :])
sphere = w_radius @ kernel @ weights
exchange_quad = coulomb * k_fermi * sphere / np.pi
assert abs(exchange_quad / exchange - 1) < 2e-3   # integrable singularity
k_exchange = brentq(lambda k: kinetic * k * k / mass_gamma
                    - coulomb * k / np.pi - separation_L, 0.3, 2.0)
n_exchange = k_exchange**3 / (3 * np.pi**2)
k_L_point = np.sqrt(3) * np.pi / lattice_constant
exchange_L = 4 * np.pi * coulomb_vacuum / k_L_point**2 * n_star / 2
assert exchange_L < 0.1 * exchange

# Donors: metallic criterion and random screened potential
bohr_donor = 2 * kinetic / (mass_gamma * coulomb)
metallic = n_star**(1 / 3) * bohr_donor
assert metallic > 4 * 0.25
screening = 1 / np.sqrt(4 * np.pi * coulomb * dos_fermi)
rms_potential = coulomb * np.sqrt(2 * np.pi * n_star * screening)
variance = n_star * quad(
    lambda r: 4 * np.pi * r**2 * (coulomb * np.exp(-r / screening) / r)**2,
    0, 30 * screening, limit=200)[0]
assert abs(np.sqrt(variance) / rms_potential - 1) < 1e-6
blur = 1.5 * rms_potential / separation_L

# The order of magnitude survives every effect sized here
for value in (n_nonpar, n_total_hot, n_hot_nonpar, n_exchange):
    assert 1 < value / n_star < 3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Gamma mass", mass_gamma, "m0")
show("L minimum above Gamma", separation_L, "eV")
show("hbar^2/(2 m0)", kinetic, "eV nm^2", ".5f")
show("Fermi wavevector at threshold", k_fermi, "nm^-1")
show("Threshold density n*", n_star * PER_CM3, "cm^-3", ".3e")
show("Threshold density n*", n_star * 1e27, "m^-3", ".3e")
show("n* from counting box states", n_count * PER_CM3, "cm^-3", ".3e")
show("Power of energy from counts", power)
show("Lower trial separation", low, "eV")
show("n* at lower separation",
     density_zero_T(low, mass_gamma) * PER_CM3, "cm^-3", ".3e")
show("Upper trial separation", high, "eV")
show("n* at upper separation",
     density_zero_T(high, mass_gamma) * PER_CM3, "cm^-3", ".3e")
show("Density of states at n*", dos_fermi * PER_CM3, "eV^-1 cm^-3", ".3e")
show("Band gap", gap, "eV")
show("Nonparabolicity a", alpha, "eV^-1")
show("n nonparabolic, T=0", n_nonpar * PER_CM3, "cm^-3", ".3e")
show("n two-band matrix, T=0", n_two_band * PER_CM3, "cm^-3", ".3e")
show("Ratio nonparabolic/parabolic", n_nonpar / n_star)
show("Number of L valleys", valleys_L, "", "d")
show("L longitudinal mass", mass_L_long, "m0")
show("L transverse mass", mass_L_trans, "m0")
show("L mass per valley", mass_L, "m0")
show("Temperature", temperature, "K")
show("kT", kT, "eV")
show("Nc of all L valleys", Nc_L * PER_CM3, "cm^-3", ".3e")
show("n in L, mu at L edge, 300 K", n_L_edge * PER_CM3, "cm^-3", ".3e")
show("n in Gamma, mu at L edge, 300 K",
     n_gamma_hot * PER_CM3, "cm^-3", ".3e")
show("Gamma thermal rise", 100 * (n_gamma_hot / n_star - 1), "%", ".2f")
show("Total n, mu at L edge, 300 K", n_total_hot * PER_CM3, "cm^-3", ".3e")
show("Same, nonparabolic Gamma", n_hot_nonpar * PER_CM3, "cm^-3", ".3e")
show("X minimum above Gamma", separation_X, "eV")
show("X mass, all valleys", mass_X_all, "m0")
show("n in X, mu at L edge, 300 K", n_X_edge * PER_CM3, "cm^-3", ".2e")
show("mu at total n*, 300 K", mu_300K, "eV")
show("n in L at total n*, 300 K", n_L_at_star * PER_CM3, "cm^-3", ".3e")
show("Share in L at total n*, 300 K", 100 * share_L, "%", ".1f")
show("Relative permittivity", permittivity)
show("e^2/(4 pi eps0 epsr)", coulomb, "eV nm")
show("Exchange lowering at kF", exchange, "eV", ".4f")
show("n with unscreened exchange", n_exchange * PER_CM3, "cm^-3", ".3e")
show("Ratio with exchange", n_exchange / n_star)
show("Lattice constant", lattice_constant, "nm")
show("L-point wavevector", k_L_point, "nm^-1")
show("L exchange, vacuum Coulomb", exchange_L, "eV", ".5f")
show("Donor Bohr radius", bohr_donor, "nm")
show("n*^(1/3) times Bohr radius", metallic)
show("Thomas-Fermi screening length", screening, "nm")
show("Rms donor potential", rms_potential, "eV", ".4f")
show("Density blur from disorder, local estimate", 100 * blur, "%", ".0f")
print("ALL CHECKS PASSED")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 150, in <module>
    assert abs(exchange_quad / exchange - 1) < 2e-3   # integrable singularity
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the numerical check of the exchange energy, not in the exchange formula: the integrand is sharply peaked where the inner electron's wavevector meets the outer one, and the Gauss grid in the cosine of the angle was too coarse there. The angular integral now uses the variable t = sqrt(1 - cosine), which spreads out the peak so that the same number of nodes resolves it. The tested quantity, its formula and the tolerance of 2e-3 are unchanged, and no other test is altered.

The change:

```diff
@@ -140,11 +140,12 @@
 assert mu_300K < separation_L and share_L > 0.05
 
-# Exchange at the Fermi surface, against integration over the Fermi sphere
+# Exchange at the Fermi surface, against integration over the Fermi sphere.
+# The variable t = sqrt(1 - cosine) resolves the peak at zero momentum transfer.
 exchange = coulomb * k_fermi / np.pi
 nodes, weights = np.polynomial.legendre.leggauss(400)
-radius, w_radius = (nodes + 1) / 2, weights / 2
-kernel = radius[:, None]**2 / (1 + radius[:, None]**2
-                               - 2 * radius[:, None] * nodes[None, :])
-sphere = w_radius @ kernel @ weights
+radius, w_radius = ((nodes + 1) / 2)[:, None], weights / 2
+t, w_t = ((nodes + 1) / np.sqrt(2))[None, :], weights / np.sqrt(2)
+kernel = 2 * t * radius**2 / ((1 - radius)**2 + 2 * radius * t**2)
+sphere = w_radius @ kernel @ w_t
 exchange_quad = coulomb * k_fermi * sphere / np.pi
 assert abs(exchange_quad / exchange - 1) < 2e-3   # integrable singularity
```

Output now:

```
Gamma mass: 0.067 m0
L minimum above Gamma: 0.29 eV
hbar^2/(2 m0): 0.03810 eV nm^2
Fermi wavevector at threshold: 0.7141 nm^-1
Threshold density n*: 1.230e+19 cm^-3
Threshold density n*: 1.230e+25 m^-3
n* from counting box states: 1.230e+19 cm^-3
Power of energy from counts: 1.498
Lower trial separation: 0.26 eV
n* at lower separation: 1.044e+19 cm^-3
Upper trial separation: 0.32 eV
n* at upper separation: 1.426e+19 cm^-3
Density of states at n*: 6.362e+19 eV^-1 cm^-3
Band gap: 1.42 eV
Nonparabolicity a: 0.613 eV^-1
n nonparabolic, T=0: 1.572e+19 cm^-3
n two-band matrix, T=0: 1.563e+19 cm^-3
Ratio nonparabolic/parabolic: 1.278
Number of L valleys: 4
L longitudinal mass: 1.9 m0
L transverse mass: 0.075 m0
L mass per valley: 0.2203 m0
Temperature: 300 K
kT: 0.02585 eV
Nc of all L valleys: 1.038e+19 cm^-3
n in L, mu at L edge, 300 K: 7.940e+18 cm^-3
n in Gamma, mu at L edge, 300 K: 1.242e+19 cm^-3
Gamma thermal rise: 0.99 %
Total n, mu at L edge, 300 K: 2.036e+19 cm^-3
Same, nonparabolic Gamma: 2.396e+19 cm^-3
X minimum above Gamma: 0.48 eV
X mass, all valleys: 0.85 m0
n in X, mu at L edge, 300 K: 1.26e+16 cm^-3
mu at total n*, 300 K: 0.2519 eV
n in L at total n*, 300 K: 2.209e+18 cm^-3
Share in L at total n*, 300 K: 18.0 %
Relative permittivity: 12.9
e^2/(4 pi eps0 epsr): 0.1116 eV nm
Exchange lowering at kF: 0.0254 eV
n with unscreened exchange: 1.402e+19 cm^-3
Ratio with exchange: 1.14
Lattice constant: 0.565 nm
L-point wavevector: 9.631 nm^-1
L exchange, vacuum Coulomb: 0.00120 eV
Donor Bohr radius: 10.19 nm
n*^(1/3) times Bohr radius: 2.352
Thomas-Fermi screening length: 3.347 nm
Rms donor potential: 0.0568 eV
Density blur from disorder, local estimate: 29 %
ALL CHECKS PASSED
```
